# Stresses in a (110) copper film under equi-biaxial strain: verification in Python

```python
"""Equi-biaxial strain of a (110) cubic film with a traction-free surface.

Result under test, with D = C11 + C12 + 2 C44:
  stress/strain along [001]  = (C11 + 2 C12)(C11 - C12 + 2 C44) / D
  stress/strain along [1-10] = 4 C44 (C11 + 2 C12) / D
C11, C12, C44 are cubic elastic constants in GPa. Strains are tensor
strains. The independent road minimizes the elastic energy over all
out-of-plane strains and differentiates the minimized energy.
"""
import numpy as np


def unit(vector):
    vector = np.array(vector, dtype=float)
    return vector / np.linalg.norm(vector)


def energy(strain, constants):
    """Cubic strain-energy density in cube axes."""
    c11, c12, c44 = constants
    x, y, z = np.diag(strain)
    shear = strain[0, 1]**2 + strain[0, 2]**2 + strain[1, 2]**2
    return (0.5*c11*(x*x + y*y + z*z) + c12*(x*y + y*z + z*x)
            + 2*c44*shear)


def hooke(strain, constants):
    """Cubic stress tensor in cube axes."""
    c11, c12, c44 = constants
    return (c12*np.trace(strain)*np.eye(3) + 2*c44*strain
            + (c11 - c12 - 2*c44)*np.diag(np.diag(strain)))


def relaxed_film(constants, axes):
    """Unit in-plane strain; energy minimized over out-of-plane strains."""
    t1, t2, n = axes
    basis = [np.outer(t1, t1), np.outer(t2, t2), np.outer(n, n),
             np.outer(t1, n) + np.outer(n, t1),
             np.outer(t2, n) + np.outer(n, t2)]
    hessian = np.array([[energy(a + b, constants) - energy(a, constants)
                         - energy(b, constants) for b in basis]
                        for a in basis])
    assert np.linalg.eigvalsh(hessian).min() > 0
    stretch = np.ones(2)
    free = -np.linalg.solve(hessian[2:, 2:], hessian[2:, :2] @ stretch)
    moduli = hessian[:2, :2] @ stretch + hessian[:2, 2:] @ free
    amplitudes = np.concatenate([stretch, free])
    strain = sum(a*b for a, b in zip(amplitudes, basis))
    return moduli, free, strain


def closed_forms(constants):
    """Moduli along [1-10] and [001], and normal strain ratio."""
    c11, c12, c44 = constants
    d = c11 + c12 + 2*c44
    along_110 = 4*c44*(c11 + 2*c12)/d
    along_001 = (c11 + 2*c12)*(c11 - c12 + 2*c44)/d
    return np.array([along_110, along_001]), -(c11 + 3*c12 - 2*c44)/d


def largest_slip_stress(stress):
    """Largest resolved shear stress over the {111}<110> systems."""
    planes = [(1, 1, 1), (-1, 1, 1), (1, -1, 1), (1, 1, -1)]
    directions = [(0, 1, 1), (0, 1, -1), (1, 0, 1),
                  (1, 0, -1), (1, 1, 0), (1, -1, 0)]
    resolved = [abs(unit(p) @ stress @ unit(s))
                for p in planes for s in directions if np.dot(p, s) == 0]
    assert len(resolved) == 12
    return max(resolved)


copper = (168.4, 121.4, 75.4)
film_axes = [unit((1, -1, 0)), unit((0, 0, 1)), unit((1, 1, 0))]

# Closed forms against energy minimization, for copper and other crystals
for constants in [copper, (100., 40., 12.), (250., 150., 30.),
                  (120., 20., 90.), (90., -10., 35.)]:
    moduli, free, strain = relaxed_film(constants, film_axes)
    formula, normal_ratio = closed_forms(constants)
    assert np.allclose(moduli, formula, rtol=1e-10)
    assert np.allclose(free, [normal_ratio, 0, 0], atol=1e-10)
    stress = hooke(strain, constants)
    assert np.allclose(stress @ film_axes[2], 0, atol=1e-9)
    assert np.allclose([t @ stress @ t for t in film_axes[:2]], moduli)
    assert abs(film_axes[0] @ stress @ film_axes[1]) < 1e-9
    anisotropy = 2*constants[2]/(constants[0] - constants[1])
    assert np.isclose(moduli[0]/moduli[1], 2*anisotropy/(1 + anisotropy))
    assert moduli[0]/moduli[1] < 2
    assert np.isclose(largest_slip_stress(stress), moduli[1]/np.sqrt(6))

# Isotropic limit, built from Young's modulus and Poisson's ratio
young, poisson = 130.0, 0.34
lame = young*poisson/((1 + poisson)*(1 - 2*poisson))
rigidity = young/(2*(1 + poisson))
isotropic = (lame + 2*rigidity, lame, rigidity)
assert np.allclose(relaxed_film(isotropic, film_axes)[0],
                   young/(1 - poisson), rtol=1e-10)

moduli, free, strain = relaxed_film(copper, film_axes)
stress = hooke(strain, copper)
assert round(moduli[1]) == 185 and round(moduli[0]) == 281
anisotropy = 2*copper[2]/(copper[0] - copper[1])

# Other film orientations for comparison
axes_001 = [unit((1, 0, 0)), unit((0, 1, 0)), unit((0, 0, 1))]
axes_111 = [unit((1, -1, 0)), unit((1, 1, -2)), unit((1, 1, 1))]
moduli_001 = relaxed_film(copper, axes_001)[0]
moduli_111 = relaxed_film(copper, axes_111)[0]
assert np.isclose(*moduli_001) and np.isclose(*moduli_111)

# Rough values for a copper film on a silicon wafer; the slip strength
# is an assumption, and dislocations already present can move at less
expansion_film, expansion_wafer = 17e-6, 3e-6       # 1/K
cooling, final_temperature = 60.0, 300.0            # K
film_nm, wafer_um = 500.0, 700.0
slip_strength = 100.0                               # MPa
mismatch = (expansion_film - expansion_wafer)*cooling
film_stress = 1000*moduli*mismatch                  # MPa
slip_stress = largest_slip_stress(1000*stress*mismatch)
slip_cooling = cooling*slip_strength/slip_stress
assert slip_stress < slip_strength

# Tilt of the film normal about either in-plane axis
tilt_degrees = 5.0
c, s = np.cos(np.radians(tilt_degrees)), np.sin(np.radians(tilt_degrees))
t1, t2, n = film_axes
tilted_sets = [[c*t1 - s*n, t2, c*n + s*t1],
               [t1, c*t2 - s*n, c*n + s*t2]]
tilt_change = max(np.max(np.abs(relaxed_film(copper, a)[0]/moduli - 1))
                  for a in tilted_sets)

# Isothermal constants, if the given ones are adiabatic
heat_capacity = 3.4e6                               # J/(m3 K), rough
bulk = (copper[0] + 2*copper[1])/3
extra_compliance = (final_temperature*(3*expansion_film)**2
                    / heat_capacity*1e9)            # 1/GPa
bulk_drop = bulk - 1/(1/bulk + extra_compliance)
isothermal = (copper[0] - bulk_drop, copper[1] - bulk_drop, copper[2])
isothermal_change = relaxed_film(isothermal, film_axes)[0]/moduli - 1

# Stiffening on cooling, and drop of the bulk modulus with dilation
softening_rate, bulk_pressure_slope = 3e-4, 5.5     # 1/K and 1, rough
thermal_softening = softening_rate*cooling
dilation = np.trace(strain)*mismatch
nonlinear_change = bulk_pressure_slope*dilation

# Surface strain of a free plate pulled at its top face: factor four
z = (np.arange(4000) + 0.5)/4000 - 0.5
plate = np.array([[1.0, z.mean()], [z.mean(), (z*z).mean()]])
response = np.linalg.solve(plate, [1.0, 0.5])
assert np.isclose(response @ [1.0, 0.5], 4, rtol=1e-6)
wafer_young, wafer_poisson = 130.0, 0.28            # GPa and 1, rough
wafer_relief = max(4*film_nm/(1000*wafer_um)
                   * (moduli - wafer_poisson*moduli[::-1])/wafer_young)

surface_stress = 2.0                                # N/m, both faces, rough
surface_equivalent = surface_stress/(film_nm*1e-9)/1e6
grain_jump = film_stress[0] - film_stress[1]

print(f"C11, C12, C44: {copper[0]}, {copper[1]}, {copper[2]} GPa")
print(f"C11 + 2 C12: {copper[0] + 2*copper[1]:.1f} GPa")
print(f"C11 - C12 + 2 C44: {copper[0]-copper[1]+2*copper[2]:.1f} GPa")
print(f"D = C11 + C12 + 2 C44: {copper[0]+copper[1]+2*copper[2]:.1f} GPa")
print(f"C11 + 3 C12 - 2 C44: {copper[0]+3*copper[1]-2*copper[2]:.1f} GPa")
print(f"normal strain / in-plane strain: {free[0]:.4f}")
print(f"exx/e, exy/e, ezz/e: {strain[0,0]:.4f}, {strain[0,1]:.4f}, "
      f"{strain[2,2]:.4f}")
print(f"sxx/e, sxy/e, szz/e: {stress[0,0]:.2f}, {stress[0,1]:.2f}, "
      f"{stress[2,2]:.2f} GPa")
print(f"stress/strain along [001]: {moduli[1]:.2f} GPa")
print(f"stress/strain along [1-10]: {moduli[0]:.2f} GPa")
print(f"ratio of the two moduli: {moduli[0]/moduli[1]:.4f}")
print(f"anisotropy A: {anisotropy:.4f}")
print(f"mean of the two moduli: {moduli.mean():.1f} GPa")
print(f"equal moduli of (001) film: {moduli_001[0]:.1f} GPa")
print(f"equal moduli of (111) film: {moduli_111[0]:.1f} GPa")
print(f"rough expansion, copper: {expansion_film*1e6:.0f} per million per K")
print(f"rough expansion, silicon: {expansion_wafer*1e6:.0f} "
      "per million per K")
print(f"cooling: {cooling:.0f} K; final temperature: "
      f"{final_temperature:.0f} K")
print(f"film thickness: {film_nm:.0f} nm; wafer: {wafer_um:.0f} um")
print(f"mismatch strain: {100*mismatch:.3f} %")
print(f"film stress along [001]: {film_stress[1]:.1f} MPa")
print(f"film stress along [1-10]: {film_stress[0]:.1f} MPa")
print(f"largest resolved shear stress: {slip_stress:.1f} MPa")
print(f"assumed slip strength: {slip_strength:.0f} MPa")
print(f"resolved stress / slip strength: {slip_stress/slip_strength:.2f}")
print(f"cooling to reach assumed slip strength: {slip_cooling:.0f} K")
print(f"largest modulus change, {tilt_degrees:.0f} degree tilt: "
      f"{100*tilt_change:.1f} %")
print(f"rough heat capacity: {heat_capacity/1e6:.1f} MJ/(m3 K)")
print(f"adiabatic bulk modulus: {bulk:.1f} GPa; "
      f"isothermal drop: {bulk_drop:.1f} GPa")
print(f"isothermal change, [001]: {100*isothermal_change[1]:.1f} %")
print(f"isothermal change, [1-10]: {100*isothermal_change[0]:.1f} %")
print(f"rough softening rate: {100*softening_rate:.2f} % per K")
print(f"stiffening over the cooling range: {100*thermal_softening:.1f} %")
print(f"rough pressure slope of bulk modulus: {bulk_pressure_slope:.1f}")
print(f"volume dilation: {100*dilation:.3f} %")
print(f"rough bulk modulus drop by dilation: {100*nonlinear_change:.2f} %")
print(f"rough wafer Young modulus: {wafer_young:.0f} GPa; "
      f"Poisson ratio: {wafer_poisson:.2f}")
print(f"largest strain relief by wafer: {100*wafer_relief:.2f} %")
print(f"rough surface stress, both faces: {surface_stress:.0f} N/m")
print(f"equivalent film stress: {surface_equivalent:.1f} MPa")
print(f"stress jump, grains turned by 90 degrees: {grain_jump:.1f} MPa")
print("finished without a failed check")
```

It prints:

```
C11, C12, C44: 168.4, 121.4, 75.4 GPa
C11 + 2 C12: 411.2 GPa
C11 - C12 + 2 C44: 197.8 GPa
D = C11 + C12 + 2 C44: 440.6 GPa
C11 + 3 C12 - 2 C44: 381.8 GPa
normal strain / in-plane strain: -0.8665
exx/e, exy/e, ezz/e: 0.0667, -0.9333, 1.0000
sxx/e, sxy/e, szz/e: 140.74, -140.74, 184.60 GPa
stress/strain along [001]: 184.60 GPa
stress/strain along [1-10]: 281.48 GPa
ratio of the two moduli: 1.5248
anisotropy A: 3.2085
mean of the two moduli: 233.0 GPa
equal moduli of (001) film: 114.8 GPa
equal moduli of (111) film: 261.0 GPa
rough expansion, copper: 17 per million per K
rough expansion, silicon: 3 per million per K
cooling: 60 K; final temperature: 300 K
film thickness: 500 nm; wafer: 700 um
mismatch strain: 0.084 %
film stress along [001]: 155.1 MPa
film stress along [1-10]: 236.4 MPa
largest resolved shear stress: 63.3 MPa
assumed slip strength: 100 MPa
resolved stress / slip strength: 0.63
cooling to reach assumed slip strength: 95 K
largest modulus change, 5 degree tilt: 4.2 %
rough heat capacity: 3.4 MJ/(m3 K)
adiabatic bulk modulus: 137.1 GPa; isothermal drop: 4.2 GPa
isothermal change, [001]: -1.2 %
isothermal change, [1-10]: -1.2 %
rough softening rate: 0.03 % per K
stiffening over the cooling range: 1.8 %
rough pressure slope of bulk modulus: 5.5
volume dilation: 0.095 %
rough bulk modulus drop by dilation: 0.52 %
rough wafer Young modulus: 130 GPa; Poisson ratio: 0.28
largest strain relief by wafer: 0.51 %
rough surface stress, both faces: 2 N/m
equivalent film stress: 4.0 MPa
stress jump, grains turned by 90 degrees: 81.4 MPa
finished without a failed check
```
